# Two shear waves with the same strain scatter light differently in rutile. What is $p_{44}$?

I have an exercise on Brillouin scattering from thermal shear waves in rutile TiO₂ (tetragonal, point group $4/mmm$, optic axis $z$). The readings were made for the exercise and rounded as data are. Two waves are compared:

- wave A travels along $z$ with displacement along $y$;
- wave B travels along $y$ with displacement along $z$.

The line areas, Stokes plus anti-Stokes, are already divided by their optical factors (polarisation projections, refraction, collection). They are therefore proportional, with one common factor, to the mean square change of the $yz$ element of the inverse optical dielectric tensor.

| Reading | Value | Standard error |
|---|---|---|
| Area A (common arbitrary unit) | 0.39 | 0.04 |
| Area B (same unit) | 10.0 | 0.2 |
| Ordinary index $n_o$ at the laser wavelength | 2.67 | 0.005 |
| Extraordinary index $n_e$ | 2.97 | 0.005 |

A rougher absolute calibration of line B gives $J_B=V\langle|\Delta B_{23}(\mathbf q)|^2\rangle=$ 1.7 × 10⁻⁵ Å³, with a standard error of 20 %. Here $V$ is the scattering volume, and fields are expanded as $f(\mathbf r)=\sum_{\mathbf q}f(\mathbf q)e^{i\mathbf q\cdot\mathbf r}$. The temperature is 295 K.

Both waves carry the same kind of strain, $S_4$, so I expected equal areas. Why do they differ, and can I get $p_{44}$ with its sign and error?

---

## Answer

The two waves have the same strain but opposite local rotations. A rotation turns the indicatrix, and the two indices fix the resulting change in $B_{23}$ per unit of small rotation. That known contribution serves as a ruler for $p_{44}$.

### 1. What each wave measures

Let $B=\varepsilon^{-1}$ be the inverse relative dielectric tensor at the optical frequency, with axes $1,2,3=x,y,z$ and $u_{k,l}=\partial u_k/\partial x_l$. To first order, for wavelengths long enough that the gradient is locally uniform,

$$\Delta B_{ij}=p_{ijkl}\,u_{k,l}.$$

Split the gradient into a strain and a rotation $\Omega_{kl}=\tfrac12(u_{k,l}-u_{l,k})$. A rigid rotation $R=1+\Omega$ carries the tensor along with the crystal:

$$B'=RBR^{T}\quad\Rightarrow\quad \Delta B=[\Omega,B].$$

With $B=\mathrm{diag}(n_o^{-2},n_o^{-2},n_e^{-2})$, the $23$ element is $\Omega_{23}(n_e^{-2}-n_o^{-2})$. The strain adds $p_{44}S_4$, where $S_4=u_{2,3}+u_{3,2}$. Define

$$h=\tfrac12\left(\frac1{n_e^2}-\frac1{n_o^2}\right).$$

Then $\Delta B_{23}=p_{44}(u_{2,3}+u_{3,2})+h(u_{2,3}-u_{3,2})$, so

$$p_{2323}=p_{44}+h,\qquad p_{2332}=p_{44}-h .$$

Their difference is $n_e^{-2}-n_o^{-2}$, whatever $p_{44}$ is. Wave A has only $u_{2,3}$ and measures $p_{2323}$. Wave B has only $u_{3,2}$ and measures $p_{2332}$.

### 2. Why the thermal amplitudes cancel

Each wave has elastic energy density $\tfrac12C_{44}S_4^2$. The pair $\pm\mathbf q$ has energy $VC_{44}|S_4(\mathbf q)|^2$ and two real amplitudes, so classical equipartition gives

$$V\langle|S_4(\mathbf q)|^2\rangle=\frac{k_BT}{C_{44}}$$

for both waves. Hence

$$\frac AB=\left(\frac{p_{44}+h}{p_{44}-h}\right)^2 .$$

Without the rotational term this ratio would be 1. Your data give 0.039 ± 0.004, more than ten standard errors below 1.

### 3. Two candidates for $p_{44}$

The indices give $h=$ -0.0135. Put $s=\sqrt{A/B}=$ 0.197. Taking the square root leaves a sign open:

$$\frac{p_{44}+h}{p_{44}-h}=\pm s .$$

The two solutions are

$$p_{44}^{(+)}=-h\,\frac{1+s}{1-s},\qquad p_{44}^{(-)}=-h\,\frac{1-s}{1+s}.$$

Numerically they are 0.0201 and 0.0090. Since $s<1$, both have the sign of $-h$. The sign of $p_{44}$ is therefore settled already: it is positive, because $n_e>n_o$ makes $h$ negative.

### 4. The rough calibration picks one

The candidates predict different strengths for line B:

$$|p_{2332}|=\frac{2|h|}{1\mp s},$$

which is 0.0335 for $p_{44}^{(+)}$ and 0.0225 for $p_{44}^{(-)}$.

Section 2 turns the calibrated reading into

$$|p_{2332}|=\sqrt{\frac{J_BC_{44}}{k_BT}} .$$

With the compiled room-temperature value $C_{44}=$ 123.8 GPa (from "Elasticity of TiO2 rutile to 1800 K"), this is 0.0227 ± 0.0023. The square root halves the relative error of $J_B$; $C_{44}$ and $T$ are taken as error-free here. The reading agrees with $p_{44}^{(-)}$ within one standard error and lies more than four standard errors below the value for $p_{44}^{(+)}$. So choose

$$p_{44}=-h\,\frac{1-s}{1+s}.$$

The calibration is used for this choice and does not enter the value of $p_{44}$.

### 5. How the errors carry through

Differentiate the chosen solution:

$$dp_{44}=-\frac{1-s}{1+s}\,dh+\frac{2h}{(1+s)^2}\,ds .$$

The data enter through

$$dh=\frac{dn_o}{n_o^3}-\frac{dn_e}{n_e^3},\qquad ds=\frac s2\left(\frac{dA}{A}-\frac{dB}{B}\right).$$

For independent errors, to first order,

$$\sigma_{p_{44}}^2=\left(\frac{1-s}{1+s}\right)^2\left(\frac{\sigma_{n_o}^2}{n_o^6}+\frac{\sigma_{n_e}^2}{n_e^6}\right)+\frac{h^2s^2}{(1+s)^4}\left(\frac{\sigma_A^2}{A^2}+\frac{\sigma_B^2}{B^2}\right).$$

The separate contributions, which add in quadrature, are:

| Source | Contribution to $\sigma_{p_{44}}$, in units of $10^{-4}$ |
|---|---|
| Area A | 1.9 |
| Area B | 0.37 |
| $n_o$ | 1.8 |
| $n_e$ | 1.3 |
| Total | 2.9 |

The weak line A contributes most. Halving its error alone would lower the total to 2.4 in the same units, because the index errors remain.

The two full coefficients follow from the same $h$ and $s$:

$$p_{2323}=\frac{2hs}{1+s},\qquad p_{2332}=-\frac{2h}{1+s}.$$

Their relative errors are

$$\left(\frac{\sigma_{p_{2323}}}{p_{2323}}\right)^2=\left(\frac{\sigma_h}{h}\right)^2+\left(\frac{\sigma_s}{s(1+s)}\right)^2,\qquad
\left(\frac{\sigma_{p_{2332}}}{p_{2332}}\right)^2=\left(\frac{\sigma_h}{h}\right)^2+\left(\frac{\sigma_s}{1+s}\right)^2 .$$

These two errors are correlated, since both coefficients are built from the same $h$ and $s$.

### Result

| Coefficient | Inferred value | Standard error |
|---|---|---|
| $p_{44}$ | 0.0090 | 0.0003 |
| $p_{2323}$ | -0.0044 | 0.0002 |
| $p_{2332}$ | 0.0225 | 0.0006 |

In wave A the strain and rotation terms have opposite signs and partly cancel, leaving the weak line. In wave B the rotation is reversed and the two terms add, giving the strong one.